# Mutual Depolarisation of a Square Dipole Array and Its Work-Function Change

## First half: the depolarisation law

### The result

A planar square array of identical polarisable dipoles, all standing normal to the plane, changes the work function of the surface beneath it by less than the sum of the separate dipoles. Each dipole sits in the field of the others, which opposes its moment. The moment, and with it the work-function change, is divided by

\[
D = 1 + C\,a\,N^{3/2},\qquad C = 9.0336\approx 9 ,
\]

where \(a\) is the polarisability volume of one dipole and \(N\) is the number of dipoles per unit area. The comparison is with an equal density of dipoles that do not act on one another. The work-function change is

\[
\Delta\phi = -\frac{e N p_0}{\varepsilon_0}\,\frac{1}{1+C a N^{3/2}} ,
\]

where \(p_0\) is the normal moment that a dipole has when no field acts on it.

The formula holds for point dipoles with a linear response, in a perfect square array that is stable against other patterns of moments. The array must either stand free or lie at a height above the metal of about the spacing or more. The second half treats stability and the effect of the metal.

### Units and signs

The derivation uses Gaussian units, in which a field \(E\) induces the moment \(aE\) and \(a\) is a volume. The SI polarisability is \(4\pi\varepsilon_0 a\). The product \(aN^{3/2}\) is a pure number, so \(D\) is the same in both systems. In the potential step derived below, \(4\pi Np\) in Gaussian units becomes \(Np/\varepsilon_0\) in SI units.

The plane of the array is \(z=0\), and \(z\) points away from the metal into the vacuum. A moment \(p\) is positive when its positive end points outwards. The spacing is \(L=N^{-1/2}\), since each dipole occupies the area \(L^2\). No external field is applied. This suits a Kelvin probe, which is read when the field between probe and sample has been brought to zero.

### The potential of the array

Start with point charges \(q\) on the sites \(\mathbf R\) of the square lattice. Their surface charge density is periodic and can be written as a Fourier series over the reciprocal vectors \(\mathbf G=(2\pi/L)(h,k)\), with integer \(h\) and \(k\):

\[
\sigma(\boldsymbol\rho)=q\sum_{\mathbf R}\delta(\boldsymbol\rho-\mathbf R)
= qN\sum_{\mathbf G}e^{i\mathbf G\cdot\boldsymbol\rho}.
\]

Every coefficient equals \(qN\), because each cell of area \(1/N\) holds one charge.

Away from the plane the potential obeys Laplace's equation. A component \(f(z)e^{i\mathbf G\cdot\boldsymbol\rho}\) therefore satisfies \(f''=G^2f\). For \(G\neq0\) the solution that stays finite on both sides is \(f=Ae^{-G|z|}\). Gauss's law fixes \(A\), because the normal field \(-f'\) jumps by \(4\pi qN\) across the plane:

\[
-f'(0^+)+f'(0^-)=2GA=4\pi qN
\quad\Rightarrow\quad A=\frac{2\pi qN}{G}.
\]

For \(G=0\) the same jump gives \(f=-2\pi qN|z|\), up to a constant.

A dipole consists of \(+q\) at \(z=\delta/2\) and \(-q\) at \(z=-\delta/2\), with \(q\delta=p\). Its Fourier component is \(f(z-\delta/2)-f(z+\delta/2)\), which tends to \(-\delta f'(z)\) for small \(\delta\). Differentiating the two forms of \(f\) gives, for \(z>0\),

\[
V(\boldsymbol\rho,z)=2\pi Np\Big[1+\sum_{\mathbf G\ne0}e^{-Gz}e^{i\mathbf G\cdot\boldsymbol\rho}\Big].
\]

For \(z<0\) the potential has the opposite sign, with \(|z|\) in the exponent. The part that varies along the surface dies away over a distance of about \(L/2\pi\). Far from the array the potential is \(+2\pi Np\) above and \(-2\pi Np\) below, so the step across the array is \(4\pi Np\).

### From the potential step to the work function

Now put the array at height \(d\) above a metal. The charges induced on the metal act, in the space outside it, like an image of the array. A charge \(+q\) has an image \(-q\) at the mirrored position. The upper, positive end of the dipole therefore has a negative image at the lower end of the image dipole, and the negative end has a positive image at its upper end. The image moment is again \(+p\), pointing outwards.

Consider the potential averaged over the surface. Between the metal and the array, the array contributes \(-2\pi Np\) and the image sheet \(+2\pi Np\), so the total is zero, the potential of the metal. Above the array both contributions are positive and add to \(4\pi Np\). The step from metal to vacuum is thus the same as the step across a free-standing array. Here \(p\) is the moment of the adsorbed dipole alone, without its image.

An electron has charge \(-e\), so its energy outside the surface changes by \(-4\pi eNp\), while the Fermi level in the metal stays where it was. Hence

\[
\Delta\phi=-4\pi eNp\quad\text{(Gaussian)},\qquad
\Delta\phi=-\frac{eNp}{\varepsilon_0}\quad\text{(SI)}.
\]

Outward moments lower the work function. What remains is to find \(p\), which differs from \(p_0\) because the dipoles act on one another.

### The field of the neighbours

The potential of a single dipole \(p\) along \(z\), at lateral distance \(\rho\) and height \(z\), is \(pz/(\rho^2+z^2)^{3/2}\). Its normal field is

\[
E_z=-\frac{\partial}{\partial z}\frac{pz}{(\rho^2+z^2)^{3/2}}
=-\frac{p}{(\rho^2+z^2)^{3/2}}+\frac{3pz^2}{(\rho^2+z^2)^{5/2}} .
\]

At a neighbouring site \(z=0\) and \(\rho=R\), which leaves \(E_z=-p/R^3\). The lateral field is a derivative of the same potential along the plane. It is proportional to \(z\) and vanishes at \(z=0\). Each neighbour therefore contributes a field directed against the common moment.

The sum over all neighbours is

\[
E=-pS,\qquad S=\sum_{\mathbf R\ne0}\frac1{R^3}=C\,N^{3/2},\qquad
C=\sum_{(m,n)\neq(0,0)}\frac{1}{(m^2+n^2)^{3/2}} .
\]

The factor \(N^{3/2}\) is \(1/L^3\), which appears when distances are measured in units of \(L\). The number of sites at distance \(R\) grows as \(R\) and each term falls as \(R^{-3}\), so the sum converges whatever the order of summation. The shape of a distant sample edge has no influence on it.

### The lattice sum

The sum can be found by hand. Take the sites with \(|m|,|n|\le M\) one by one, and replace the remaining sites by an integral. Each site stands for the unit cell around it, so the integral covers the region outside a square of half-side \(A=M+\tfrac12\). That region consists of eight equal wedges, in each of which \(r\) starts at \(A/\cos\theta\):

\[
\int_{\text{outside}}\frac{d^2r}{r^3}
=8\int_0^{\pi/4}\!d\theta\int_{A/\cos\theta}^{\infty}\frac{dr}{r^2}
=\frac8A\int_0^{\pi/4}\!\cos\theta\,d\theta=\frac{4\sqrt2}{A}.
\]

For \(M=1\) there are four sites at distance 1 and four at distance \(\sqrt2\):

\[
C\approx 4+\frac{4}{2^{3/2}}+\frac{4\sqrt2}{1.5}=5.4142+3.7712=9.1854 .
\]

The next ring has four sites at distance 2, eight at \(\sqrt5\) and four at \(\sqrt8\). With it the estimate becomes 9.0693, and for \(M=5\) it is 9.0371.

The remaining error can be estimated as well. Over a unit cell the integral of a smooth function differs from its value at the centre. Expand the function to second order about the centre. The linear terms cancel, and the mean of \(x^2\) over the cell is \(1/12\), so

\[
\int_{\text{cell}}f\,d^2r-f_{\text{centre}}\approx\frac1{24}\nabla^2f=\frac{9}{24\,r^5}
\qquad\text{for } f=r^{-3}.
\]

Here \(\nabla^2r^{-3}=9r^{-5}\) in two dimensions. Summing this difference over the outer cells, again by an integral, gives

\[
\frac38\cdot8\int_0^{\pi/4}\!d\theta\int_{A/\cos\theta}^\infty\frac{dr}{r^4}
=\frac1{A^3}\int_0^{\pi/4}\!\cos^3\theta\,d\theta
=\frac{5}{6\sqrt2\,A^3}.
\]

The last integral is \(s-s^3/3\) with \(s=\sin(\pi/4)=1/\sqrt2\). The estimate lies above the true sum by about this amount. For \(M=5\), \(A=5.5\) and the excess is 0.0035, which brings 9.0371 down to 9.0336. A direct numerical sum to \(M=600\) with the integral tail gives 9.03362.

The eight nearest sites supply 5.41 of this total, or 60 per cent. The rest comes from farther out, so a model that keeps nearest neighbours alone would miss much of the effect.

### The self-consistent moment

All sites of the infinite array are equivalent, so a solution with one common moment exists. That moment is the permanent part plus the part induced by the neighbours:

\[
p=p_0+aE=p_0-aSp .
\]

Collecting the terms in \(p\) gives

\[
p(1+aS)=p_0\quad\Rightarrow\quad p=\frac{p_0}{1+aS}=\frac{p_0}{1+CaN^{3/2}} .
\]

The field on the right is produced by the reduced moments \(p\), not by \(p_0\). With \(p_0\) in its place the result would be \(p_0(1-aS)\), which is the first-order expansion of the formula and would turn negative at \(aS>1\). The self-consistent moment keeps its sign, because a weaker moment also produces a weaker opposing field.

Inserting \(p\) into \(\Delta\phi=-eNp/\varepsilon_0\) gives the result stated at the start.

### The same result from the energy

The energy shows what the array balances. Two parallel dipoles side by side repel with energy \(-pE_z=p^2/R^3\). Half the sum over neighbours belongs to each dipole, so the repulsion costs \(Sp^2/2\) per dipole.

Changing the moment from \(p_0\) to \(p\) costs the internal energy \((p-p_0)^2/2a\). This form follows from the linear response: in a field \(E\), the sum \((p-p_0)^2/2a-pE\) is smallest at \(p=p_0+aE\). The total energy per dipole is

\[
U(p)=\frac{Sp^2}{2}+\frac{(p-p_0)^2}{2a},\qquad
\frac{dU}{dp}=Sp+\frac{p-p_0}{a}=0 ,
\]

which is again \(p=p_0-aSp\). At the minimum \(p-p_0=-aSp\), so

\[
U=\frac{Sp^2}{2}+\frac{aS^2p^2}{2}=\frac{Sp}{2}(p+aSp)=\frac{S\,p_0\,p}{2}.
\]

The dipoles give up part of their moment, at some internal cost, to reduce their repulsion.

### Dependence on density

For a free-standing array at low density the potential step is proportional to \(N\), with a slope set by \(p_0\), and the first correction is of relative size \(CaN^{3/2}\). At a fixed height above a metal, low density makes the spacing large compared with the height. The slope then includes the response of each dipole's own image, and the coefficient approaches \(2C\), as the second half shows. To see what happens at higher density, write \(c=Ca\) and differentiate:

\[
\frac{d}{dN}\,\frac{N}{1+cN^{3/2}}
=\frac{1+cN^{3/2}-\tfrac32cN^{3/2}}{(1+cN^{3/2})^2}
=\frac{1-\tfrac12cN^{3/2}}{(1+cN^{3/2})^2}.
\]

The magnitude of \(\Delta\phi\) grows until \(CaN^{3/2}=2\), where \(D=3\). Beyond that point the formula predicts that added dipoles weaken the total effect. Whether an array can reach this extremum depends on its stability.

## Second half: stability, the metal and a worked example

### Symbols and results carried over

The array has density \(N\) and spacing \(L=N^{-1/2}\). A dipole has polarisability volume \(a\), moment \(p_0\) in zero field and moment \(p\) in the array, where the neighbours produce the field \(-Sp\) with \(S=CN^{3/2}\) and \(C=9.0336\). The reduction factor is \(D=p_0/p=1+CaN^{3/2}\), and the work-function change is \(\Delta\phi=-eNp/\varepsilon_0\). The formal extremum of \(\Delta\phi\) against density lies at \(CaN^{3/2}=2\). Above an array of moments \(p\) the potential is \(2\pi Np\,[1+\sum_{\mathbf G\neq0}e^{-Gz}e^{i\mathbf G\cdot\boldsymbol\rho}]\) in Gaussian units.

### When the uniform array is stable

The solution with equal moments must be a minimum of the energy against every other pattern. Let the moment at site \(i\) deviate by a small vector \(\boldsymbol\delta_i\). The linear terms vanish at equilibrium, and the change of energy is

\[
\Delta U=\sum_i\frac{\delta_i^2}{2a}-\frac12\sum_{i\ne j}\boldsymbol\delta_i\cdot T(\mathbf R_{ij})\,\boldsymbol\delta_j,
\qquad
T_{\alpha\beta}(\mathbf R)=\frac{3R_\alpha R_\beta-R^2\delta_{\alpha\beta}}{R^5}.
\]

Here \(T\) gives the field of a dipole, and \(a\) is taken to be isotropic. Choose a wave \(\boldsymbol\delta_i=\mathbf u\cos(\mathbf k\cdot\mathbf R_i)\). Because \(T(\mathbf R)=T(-\mathbf R)\), the sine terms cancel in the sum over neighbours. The field at site \(i\) is then \(\lambda N^{3/2}\boldsymbol\delta_i\), provided that \(\mathbf u\) is an eigenvector of \(\sum_{\mathbf R}T(\mathbf R)\cos(\mathbf k\cdot\mathbf R)\) with eigenvalue \(\lambda N^{3/2}\). Therefore

\[
\Delta U=\frac12\Big(\frac1a-\lambda N^{3/2}\Big)\sum_i\delta_i^2 ,
\]

and the array is stable if \(aN^{3/2}<1/\lambda\) for the largest \(\lambda\).

All sites lie in one plane, so \(T_{xz}=T_{yz}=0\) and normal deviations do not mix with in-plane ones. Lattice sums over \(|m|,|n|\le200\), on a grid of 13 by 13 wavevectors from 0 to \(\pi/L\) in each direction, give a largest \(\lambda\) of 2.646 for normal deviations and 5.099 for in-plane ones.

The in-plane value belongs to rows of dipoles lying head to tail, with neighbouring rows reversed. In units of \(N^{3/2}\), a dipole's own row gives \(4(1+\tfrac18+\tfrac1{27}+\dots)=4.808\). An adjacent row, if parallel, would give \(\sum_m(2m^2-1)/(m^2+1)^{5/2}=-0.146\). The two adjacent rows, being reversed, therefore contribute +0.291 together, which brings the total to 5.099. More distant rows hardly matter.

For isotropic \(a\) the uniform array is thus stable up to

\[
aN^{3/2}<\frac1{5.099}=0.196 .
\]

At this limit \(D=1+9.034\times0.196=2.77\). The formal extremum needs \(D=3\), or \(aN^{3/2}=2/C=0.221\), and lies beyond the limit. A free-standing array of isotropically polarisable dipoles, or one at a height of about a spacing or more above the metal, therefore becomes unstable before it reaches the turning point of its work-function curve. Close to a metal this no longer holds. If the image sheet treated below is included in both the energy and the work-function curve, with the height \(d\) fixed, the turning point lies inside the stable range when it falls at \(d/L\) between 0.15 and 0.5. At \(d=L/2\) it lies at \(aN^{3/2}=0.184\), where \(a/4d^3=0.37\).

The extremum can be reached if the in-plane polarisability is smaller than the normal one. The in-plane value must stay below \(0.196\,N^{-3/2}\), while the normal one must equal \(0.221\,N^{-3/2}\), so their ratio must be below about 0.886. Normal deviations set a weaker limit of \(1/2.646=0.378\) for the normal polarisability.

### The influence of the metal

At height \(d\) above a metal, the image sheet lies at distance \(2d\) below the dipoles, with moments of the same sign. Its field at a dipole follows from the potential of the array, differentiated with respect to \(z\) directly above an image:

\[
E_{\text{im}}=-\frac{\partial V}{\partial z}=2\pi Np\sum_{\mathbf G\ne0}G\,e^{-2Gd}\equiv F\,N^{3/2}p .
\]

This field supports the moment. It includes the dipole's own image. The four shortest \(\mathbf G\), of length \(2\pi/L\), give

\[
F\approx16\pi^2e^{-4\pi d/L}.
\]

At \(d=L\) this is already below 0.001. The moment now satisfies \(p=p_0-a(C-F)N^{3/2}p\). Relative to \(p_0\), the reduction factor is \(1+(C-F)aN^{3/2}\), and the metal has almost no influence on it once \(d\) exceeds \(L\).

An experiment may use another reference, the moment \(p_1\) of an isolated dipole on the same metal, taken from the slope of \(\Delta\phi\) at low coverage. The field of a dipole on its own axis at distance \(2d\) is \(2p/(2d)^3=p/4d^3\), so

\[
p_1=\frac{p_0}{1-a/4d^3}.
\]

Dividing \(p_1\) by \(p\), and adding and subtracting \(a/4d^3\) in the numerator, gives

\[
\frac{p_1}{p}=\frac{1+(C-F)aN^{3/2}}{1-a/4d^3}
=1+a_1KN^{3/2},
\]

\[
a_1=\frac{a}{1-a/4d^3},\qquad K=C-F+\frac{L^3}{4d^3}.
\]

The polarisability \(a_1\) includes the response of the dipole's own image, and \(K\) counts the neighbours together with their images. Far from the metal \(K\) tends to \(C\). Close to it, each neighbour and its image nearly coincide and act as a dipole of twice the strength, so \(K\) tends to \(2C=18.07\). At \(d=0.02L\) the sum over \(\mathbf G\) gives \(K=18.03\).

The coefficient 9 therefore does not apply to point dipoles very close to a metal when the low-coverage slope is the reference. If such data are fitted with 9, the fitted polarisability absorbs the factor of about two and the image response, and it is not the polarisability of the free particle. The expression for \(p_1\) also requires \(a<4d^3\). Near that limit the point-dipole model itself fails.

### Worked example: a polar monolayer under a Kelvin probe

Consider a monolayer used to block growth on a metal during area-selective deposition. Its molecules carry a polar group at the outer end, and a Kelvin probe follows the coverage. The chosen values are \(N=4\ \text{nm}^{-2}\), \(p_0=1\) D normal to the surface, \(a=0.005\ \text{nm}^3\), a height of 1 nm above the metal and a temperature of 400 K. The calculation covers the polar end groups; the dipole of the bond to the metal is a separate contribution.

The spacing is \(L=4^{-1/2}=0.5\) nm and \(N^{3/2}=8\ \text{nm}^{-3}\), so

\[
aN^{3/2}=0.005\times8=0.04,\qquad D=1+9.0336\times0.04=1.361 .
\]

With 9 in place of \(C\) the result is 1.360. The array is well inside the stability limit of 0.196, which for this \(a\) corresponds to a density of 11.5 nm\(^{-2}\). The formal extremum would lie at 12.5 nm\(^{-2}\).

A sheet with 1 D per square nanometre produces a step of 0.3767 V, from \(Np/\varepsilon_0\) with \(1\ \text{D}=3.336\times10^{-30}\) C m. Hence

\[
|\Delta\phi|_{\text{bare}}=0.3767\times4\times1=1.507\ \text{eV},\qquad
|\Delta\phi|=\frac{1.507}{1.361}=1.107\ \text{eV}.
\]

The moment falls from 1 D to 0.735 D. The work function is lowered by 1.11 eV, and depolarisation takes away 0.40 eV of the bare value.

If the probe reading is converted to density without depolarisation, the result is \(N_{\text{app}}=1.107/0.3767=2.94\ \text{nm}^{-2}\), which is 26.5 per cent below the true density. For an ordered square array the true density follows from repeated use of \(N\leftarrow N_{\text{app}}(1+CaN^{3/2})\). Near the solution each step multiplies the error by

\[
N_{\text{app}}\,\frac{3(D-1)}{2N}=\frac{3(D-1)}{2D}\approx0.4 ,
\]

where \(N_{\text{app}}=N/D\) was used, so the iteration converges.

### Effects left out, sized for this example

Unless another value is named, the inputs above are held fixed and each effect is added alone. The reference is \(D=1.361\).

The metal is 1 nm away, or \(2L\), and \(F=1.9\times10^{-9}\). The self-image term \(a/4d^3\) is 0.00125, so the choice between \(p_0\) and \(p_1\) matters by about 0.1 per cent.

The chains below the end groups are closer. Model them as a half-space of permittivity \(\varepsilon=2.25\), with its surface 0.2 nm below the dipoles. The image of a charge \(q\) at height \(h\) is \(-\kappa q\), and inside the dielectric the field is that of a charge \((1-\kappa)q\) at the original position. The potential is then continuous at the surface. Continuity of the normal displacement requires \(1+\kappa=\varepsilon(1-\kappa)\), so \(\kappa=(\varepsilon-1)/(\varepsilon+1)=0.385\). Replacing \(F\) by \(\kappa F\), at \(d=h=0.2\) nm, gives \(D=1.342\) relative to \(p_0\). Relative to an isolated end group on the same chains, the factor is \(1.342/(1-\kappa a/4h^3)=1.428\). The reference moment thus matters more here than the change in the lattice field.

A real end group has a finite length \(\ell\). Represent it by charges \(\pm p/\ell\) at its two ends. The mean axial field from a neighbour, which is the potential difference between the ends divided by \(\ell\), has magnitude

\[
\frac{2p}{\ell^2}\Big(\frac1R-\frac1{\sqrt{R^2+\ell^2}}\Big),
\]

which tends to \(p/R^3\) for small \(\ell\). Summed over the lattice for \(\ell=0.15\) nm, it gives \(D=1.348\).

A hexagonal array of the same density has \(C=8.893\), from a sum over all sites within 300 spacings and an integral for the rest. This gives \(D=1.356\).

Tilt has no effect on the normal moment if \(a\) is isotropic and the normal part of \(p_0\) is held fixed, because normal and in-plane components do not couple. Now let all molecules tilt by 30° in the same direction, with the permanent moment along the molecular axis and its normal part still 1 D. With polarisability 0.006 nm³ along the axis and 0.0045 nm³ across it, the normal component is \(0.006\cos^230^\circ+0.0045\sin^230^\circ=0.0056\ \text{nm}^3\). This component alone would give \(D=1.41\). The in-plane moments produce a field of \(+S/2\) times their size, since \(x^2\) averages to \(R^2/2\) over the square lattice. Solving the three linear equations for the moment with this field included gives \(D=1.385\).

Missing molecules change the density law. If molecules occupy fixed sites of density \(N_s\) at random, with occupancy \(\theta\), the mean neighbour sum is \(\theta CN_s^{3/2}\), not \(C(\theta N_s)^{3/2}\). To leading order, \(D=1+\theta CaN_s^{3/2}\). For \(N_s=4\ \text{nm}^{-2}\) and \(\theta=0.496\) this estimate is 1.179. An iterative solution for every moment in one random periodic cell of 129 by 129 sites gives 1.178 for \(p_0\) divided by the mean moment. An ordered square array of the same density would have 1.126. The power \(N^{3/2}\) therefore applies when the spacing adjusts with the density, and not when fixed sites fill at random.

The depolarising field at a dipole is \(Sp=15.9\) MV/cm. It is a local field between molecules, and averaged over the surface the field outside the array is zero, so it should not be compared directly with the breakdown field of a thick film. It can cause a nonlinear response. With an assumed hyperpolarisability \(\beta=30\) atomic units, defined by an induced moment \(aE+\beta E^2/2\), the second term is 0.14 per cent of the first.

The energy \(Sp_0p/2\), repulsion plus internal cost, is 16.6 meV per dipole, of which the repulsion \(Sp^2/2\) makes up 12.2 meV, while \(kT\) at 400 K is 34.5 meV. The repulsion is too weak to impose order by itself against thermal motion, so in this example the arrangement has to come from bonding and packing. Thermal tilting and charge transfer between molecule and metal have not been sized.

### Beside a real monolayer

The parameters lie roughly in the regime of thiol monolayers with polar end groups on gold. Densities there are between 4 and 5 nm\(^{-2}\), chains are one to two nanometres long, and end groups can carry moments of the order of 1 D. A temperature of 400 K is towards the upper end of what such layers tolerate. Their packing is closer to hexagonal than square, which lowers \(D\) by 0.4 per cent in the model. Incomplete layers are a larger concern. Near half coverage, at \(\theta=0.496\), random filling of fixed sites raises \(D\) from 1.126 to 1.178, or by about 5 per cent. Thiols on gold, however, often lie flat at low coverage and then grow as dense islands of upright molecules. Well inside a wide island the local density is that of the full layer, so \(D\) stays near 1.36 even when the average coverage is one half. At the centre of an isolated round island of radius \(R\), the missing outer neighbours would have supplied \(2\pi N/R\), which is a fraction \(0.7L/R\) of the full sum, or 3.5 per cent for \(R=10\) nm. Dipoles near the edge lack more neighbours and keep more of their moment, and the probe averages over the whole island. For an isolated island with \(R=10\) nm the missing fraction averages about 11 per cent, and \(p_0\) divided by the mean moment is 1.32, against 1.35 at the centre. For islands much wider than the spacing the formula can be used with the local density, apart from this edge correction, and a conversion to coverage needs to know how the layer grows. The measured change also contains the dipole of the bond to gold, which has to be determined separately before a Kelvin-probe reading is converted to coverage.
